# Minimum On-Resistance of a Uniform Non-Punch-Through Drift Layer

The doping and thickness of a drift layer have to be chosen together. Take a layer that must block 1200 V in a material that breaks down at 2.5 MV/cm. If that field is taken as fixed, a layer doped at twice the right density breaks down at 600 V at most, however thick it is. If it is doped at $7.0\times10^{15}$ cm$^{-3}$, about half the right density, and made thick enough to contain its depletion region, it blocks the voltage but has a specific on-resistance of 1.34 mΩ cm² where 0.48 mΩ cm² was available. The relations below fix both quantities from the blocking voltage and give the smallest resistance:

$$R_{\min}=\frac{4V^2}{\varepsilon\mu E_c^3}.\tag{1}$$

This is a minimum within a stated class of designs. A uniform layer allowed to deplete through its full thickness can do better, by a factor derived below.

## Model and conventions

The layer is n-type, with uniform donor density $N$ and thickness $t$. It occupies $0<x<t$, with the blocking junction at $x=0$ and a heavily doped contact region behind $x=t$. The equations are in SI form, with $\varepsilon=\varepsilon_r\varepsilon_0$, and $q>0$ is the elementary charge. Lengths in the numerical work are in cm.

Five assumptions define the model.

1. The geometry is planar, and the other side of the junction takes a negligible share of the voltage.
2. $V$ is the total potential drop in the blocking state, that is, the applied reverse voltage plus the built-in voltage.
3. Breakdown occurs when the largest field reaches a fixed value $E_c$.
4. In the on-state only electrons carry current. Their density is $N$, and their mobility $\mu$ is the low-field value along the current, at the doping and temperature of use.
5. $R$ is resistance times area for the drift layer alone.

"Non-punch-through" means that at voltage $V$ the depletion region ends inside the layer, or at the limit just touches its far side.

## The blocking state

In the depleted region the charge density is $qN$. The field of the positive donors points towards the junction, in the $-x$ direction. Let $E$ be its magnitude, so that the $x$ component is $-E$. Poisson's equation, $d(-E)/dx=qN/\varepsilon$, then gives

$$\frac{dE}{dx}=-\frac{qN}{\varepsilon},\qquad E(x)=E_0-\frac{qN}{\varepsilon}x,\tag{2}$$

where $E_0$ is the field at the junction and the largest field in the layer. The field vanishes at the depletion width

$$w=\frac{\varepsilon E_0}{qN}.\tag{3}$$

The voltage is the area under the field, a triangle of height $E_0$ and base $w$:

$$V=\tfrac12E_0w=\frac{\varepsilon E_0^2}{2qN}.\tag{4}$$

Solving (4) for $E_0$ and inserting the result in (3) gives

$$E_0=\sqrt{\frac{2qNV}{\varepsilon}},\qquad w=\sqrt{\frac{2\varepsilon V}{qN}}.\tag{5}$$

Heavier doping raises the peak field and shortens the depletion region. The two design conditions follow. Breakdown requires $E_0\le E_c$, or

$$N\le N_{\max}=\frac{\varepsilon E_c^2}{2qV},\tag{6}$$

and the non-punch-through condition is $t\ge w(N)$.

## The minimum

In the on-state the conductivity is $q\mu N$, so

$$R=\frac{t}{q\mu N}.\tag{7}$$

At fixed $N$ this grows with $t$, so the best thickness is the smallest one allowed, $t=w(N)$. With (5),

$$R(N)=\frac{1}{q\mu N}\sqrt{\frac{2\varepsilon V}{qN}}=\frac{\sqrt{2\varepsilon V}}{q^{3/2}\mu}\,N^{-3/2}.\tag{8}$$

One power of $N$ comes from the carrier density and the other half power from the depletion width. Since $R$ falls as $N$ rises, the minimum lies at the largest permitted doping, $N_{\max}$. There is no stationary point; the breakdown limit stops the improvement. If mobility depends on doping, the conclusion survives as long as $N^{3/2}\mu(N)$ increases with $N$, and $\mu$ in (1) is then the value at $N_{\max}$.

At $N=N_{\max}$ the peak field is $E_c$, and (4) gives the thickness

$$W=\frac{2V}{E_c}.\tag{9}$$

Inserting (6) and (9) in (7),

$$R_{\min}=\frac{W}{q\mu N_{\max}}=\frac{2V}{E_c}\,\frac{1}{q\mu}\,\frac{2qV}{\varepsilon E_c^2}=\frac{4V^2}{\varepsilon\mu E_c^3}.$$

One factor of 2 comes from the thickness and the other from the doping limit; both trace back to the triangular field. The charge $q$ cancels.

The powers can be read another way. By (3), the donor charge per area is $qN_{\max}W=\varepsilon E_c$, independent of voltage. Equation (7) then becomes $R=W^2/(\mu\,\varepsilon E_c)$. A higher voltage stretches the same mobile charge over a longer path, which gives $V^2$. A higher critical field shortens the path, which contributes $E_c^{-2}$, and permits more charge, which contributes $E_c^{-1}$.

## A 1200 V layer in 4H-SiC

Rough typical values for 4H-SiC are $\varepsilon_r=9.7$, $\mu=900$ cm²/Vs and $E_c=2.5$ MV/cm. The permittivity is $8.589\times10^{-13}$ F/cm. Then

$$N_{\max}=\frac{8.589\times10^{-13}\,(2.5\times10^6)^2}{2\,(1.602\times10^{-19})\,(1200)}=1.396\times10^{16}\ \text{cm}^{-3},$$

$$W=\frac{2\times1200}{2.5\times10^6}=9.60\times10^{-4}\ \text{cm}=9.60\ \mu\text{m}.$$

The product $\varepsilon\mu E_c^3$ is $1.208\times10^{10}$ W/cm², so

$$R_{\min}=\frac{4\times1200^2}{1.208\times10^{10}}=4.77\times10^{-4}\ \Omega\,\text{cm}^2=0.477\ \text{m}\Omega\,\text{cm}^2.$$

The inputs justify about one significant figure in a prediction for a real layer. Further digits are kept here to compare calculations.

The minimum was tested by a search that does not use (1). Dopings from $5\times10^{15}$ to $2\times10^{16}$ cm$^{-3}$ in steps of $5\times10^{13}$ cm$^{-3}$ were combined with thicknesses from 5 to 15 μm in steps of 0.02 μm. For each pair the field was integrated numerically to decide whether the layer blocks 1200 V without punch-through. The best pair was $1.395\times10^{16}$ cm$^{-3}$ and 9.62 μm, with 0.4782 mΩ cm². This is 0.3 % above (1), as expected when doping must be rounded down and thickness up to the grid.

A second search used $V=100$ V, $\varepsilon_r=11.7$, $\mu=1400$ cm²/Vs and $E_c=0.3$ MV/cm. It gave 1.0269 mΩ cm² against 1.0215 from (1).

The lightly doped layer of the opening follows from (5) and (8). At $7.0\times10^{15}$ cm$^{-3}$ the doping is lower by a factor 1.994. The thickness becomes $9.60\sqrt{1.994}=13.56$ μm and the resistance $0.477\times1.994^{3/2}=1.343$ mΩ cm². The search at this fixed doping gave the same values.

## Is the depletion edge sharp enough?

Equation (2) removes all electrons up to $x=w$ and none beyond. The error can be found by keeping them, in a layer of the same doping that is thick enough to have a neutral part beyond the depletion region. Let $\varphi(x)$ be the potential drop from the neutral layer to the point $x$, and $V_T=k_BT/q$. With negligible leakage current, the electrons are in equilibrium with the neutral layer and have density $Ne^{-\varphi/V_T}$. Poisson's equation becomes

$$\varphi''=\frac{qN}{\varepsilon}\left(1-e^{-\varphi/V_T}\right).$$

Multiply by $2\varphi'$ and integrate from the neutral layer, where $\varphi=\varphi'=0$:

$$\varphi'^2=\frac{2qN}{\varepsilon}\left[\varphi-V_T\left(1-e^{-\varphi/V_T}\right)\right].$$

At the junction $\varphi=V\gg V_T$, and the exponential is negligible. Hence $E_0^2=(2qN/\varepsilon)(V-V_T)$, which lowers the peak field by the fraction $V_T/(2V)$. A direct numerical solution at 300 K and $N_{\max}$ gave a reduction of $1.08\times10^{-5}$, in agreement. The distance from the junction to the point where the electron density is $N/2$ was 9.595 μm, against 9.60 μm for the sharp edge. The difference is well below the Debye length $\sqrt{\varepsilon V_T/(qN)}=31.5$ nm. For this layer the sharp edge is not a significant source of error.

## What punch-through changes

Now let the field reach the far side, where the heavily doped region terminates it. At fixed $t$, (7) still favours the largest doping, so the peak field is again set to $E_c$. The area under the field is now a trapezoid:

$$V=\int_0^t\left(E_c-\frac{qN}{\varepsilon}x\right)dx=E_ct-\frac{qNt^2}{2\varepsilon}.\tag{10}$$

Solving for the doping,

$$qN=\frac{2\varepsilon(E_ct-V)}{t^2},\tag{11}$$

and inserting it in (7),

$$R(t)=\frac{t^3}{2\varepsilon\mu(E_ct-V)}.\tag{12}$$

The far-side field is $E_c-qNt/\varepsilon=2V/t-E_c$. It is non-negative for $t\le2V/E_c$, while positive doping needs $t>V/E_c$. These are the limits of (12). At the upper limit, (12) returns (1). Near the lower limit the field is almost uniform, the doping tends to zero and the resistance diverges. Between them,

$$\frac{1}{R}\frac{dR}{dt}=\frac3t-\frac{E_c}{E_ct-V}=\frac{2E_ct-3V}{t(E_ct-V)}.$$

This changes from negative to positive at $t=3V/(2E_c)$, which is therefore the minimum. There $E_ct-V=V/2$, so

$$R_{\rm PT}=\frac{(27/8)V^3/E_c^3}{2\varepsilon\mu(V/2)}=\frac{27}{8}\,\frac{V^2}{\varepsilon\mu E_c^3}=\frac{27}{32}R_{\min}.\tag{13}$$

Equation (11) gives $qN=4\varepsilon E_c^2/(9V)$, or $N=\tfrac89N_{\max}$, and the far-side field is $E_c/3$. For the 1200 V layer this means 7.20 μm, $1.241\times10^{16}$ cm$^{-3}$, a far-side field of 0.83 MV/cm and 0.402 mΩ cm². The search gave 0.403 mΩ cm² once punch-through designs were admitted. Equation (1) is thus not the lower limit for all uniform layers.

## Errors in doping and thickness

Equation (10) also shows how a fabricated layer responds to errors around the non-punch-through optimum, with $E_c$ held fixed and a heavily doped region behind the layer.

First let the doping be right and the thickness be $(1-\eta)W$, with $0<\eta<1$. Since $E_cW=2V$ and $qN_{\max}W^2/(2\varepsilon)=V$, the breakdown voltage is

$$V_B=2V(1-\eta)-V(1-\eta)^2=V(1-\eta^2).$$

A layer 10 % too thin loses 1 % of its blocking voltage, or 12 V in the example, and 10 % of its resistance. The part removed is the tip of the field triangle, which holds little voltage but has the same resistance per length as the rest. This is why punch-through pays.

Now let the thickness be $W$ and the doping $(1+\delta)N_{\max}$. For $\delta>0$ the depletion region stays inside the layer, and (4) with $E_0=E_c$ gives $V_B=V/(1+\delta)$. For $\delta<0$ the layer punches through, and (10) gives $V_B=2V-(1+\delta)V=(1-\delta)V$. At fixed $E_c$, doping 10 % too high reduces 1200 V to 1091 V. Doping 10 % too low raises it to 1320 V, and the resistance rises by the factor $1/0.9$. Both changes in voltage are smaller in practice, because the critical field falls when the field profile becomes flatter and rises when it becomes steeper. In the ionisation model of the next section the two values are about 1120 V and 1290 V. If the blocking voltage must be guaranteed, the nominal doping therefore has to sit below $N_{\max}$ by the process tolerance.

## The critical field is not a constant

Avalanche breakdown depends on the whole field profile. With a single effective ionisation coefficient $\alpha(E)=a\,e^{-b/E}$, the condition is $\int\alpha\,dx=1$. In the triangular field, $dx$ corresponds to a field interval $(\varepsilon/qN)\,dE$, and (4) gives $\varepsilon/(qN)=2V/E_0^2$. Substituting $E=E_0y$,

$$\frac{2Va}{E_0}\int_0^1e^{-b/(E_0y)}\,dy=1.\tag{14}$$

The logarithmic derivative of the left side with respect to $E_0$ is $\langle b/E\rangle-1$, where the average is weighted by the integrand. Since $E\le E_0$, this is at least $b/E_0-1$, which is positive for $E_0<b$. A higher voltage must then be balanced by a lower peak field:

$$\frac{d\ln E_c}{d\ln V}=-\frac{1}{\langle b/E\rangle-1}.$$

With mobility held fixed, (1) therefore grows locally as $V$ to the power $2+3/(\langle b/E\rangle-1)$, which exceeds 2.

For numbers, take the rough value $b=15$ MV/cm and fit $a=3.27\times10^6$ cm$^{-1}$ so that the 1200 V layer breaks down at 2.5 MV/cm. The critical field is then 2.84 MV/cm at 600 V and 2.23 MV/cm at 2400 V, and the mean power of $V$ between these voltages is 2.52. In this fitted model, carrying 2.5 MV/cm over to a 2400 V design would understate its resistance by the factor $(2.50/2.233)^3=1.40$; separate electron and hole coefficients for 4H-SiC give smaller values, roughly 1.25 to 1.35 for the factor and 2.3 to 2.5 for the power, depending on the data set. The critical field must belong to the voltage being designed for.

The same condition reduces the benefit of punch-through. In the design of (13) the field falls more slowly, by the factor $8/9$, so each field interval near the peak occupies $9/8$ of its former length. The omitted fields below $E_c/3$ contribute little, because there $b/E\ge18$, against 6 at the peak. The ionisation integral is therefore too large, and the peak field must come down. Minimising the resistance under this condition gives 7.77 μm, a peak field of 2.47 MV/cm and a resistance ratio of 0.88. In this model the saving is 12 %, not the 16 % of (13).

## The model beside a real device

Drift layers of vertical 4H-SiC MOSFETs in the 1200 V class are roughly 10 μm thick with doping near $10^{16}$ cm$^{-3}$, so the example has the right order of magnitude. Such a layer is, however, a punch-through design with voltage margin. At $10^{16}$ cm$^{-3}$ and 10 μm it depletes fully at about 930 V, (10) gives a breakdown voltage near 1570 V at $E_c=2.5$ MV/cm, and (7) gives 0.69 mΩ cm². The total specific on-resistance of such devices is larger, roughly a few mΩ cm², because it includes the channel, the region between the body wells, current spreading, contacts and substrate. Of these only the substrate is estimated here: 100 μm at 0.02 Ω cm adds 0.20 mΩ cm², or 42 % of the drift-layer value. Devices also need a voltage margin, and field crowding at the edges lowers the usable peak field. A value of $E_c$ lower by 10 % multiplies $R_{\min}$ by $0.9^{-3}=1.37$.

Temperature has the largest effect among those estimated for the layer itself. If mobility varies as $T^{-2.4}$, a rough value, then going from 300 K to 450 K at fixed electron density multiplies the resistance by 2.65, to 1.26 mΩ cm². Mobility must also be taken in the right direction. If it is 1.2 times larger along the crystal's c axis than across it, using the across-axis value of 750 cm²/Vs for a current along c overstates $R$ by 20 %. The permittivity also depends on direction: 9.7 is close to the across-axis value, and a value of about 10.0 to 10.3 for a field along c raises $N_{\max}$ and lowers $R_{\min}$ by 3 to 6 %.

Not every donor supplies an electron in the on-state. For donors at depth $E_d$ with spin degeneracy 2, the ionised fraction $f$ obeys

$$\frac{f^2N}{1-f}=\frac{N_c}{2}e^{-E_d/k_BT}.$$

With all donors at 0.10 eV and $N_c=1.7\times10^{19}$ cm$^{-3}$, $f=0.93$ at 300 K, which raises $R$ by 7 %. In the blocking state the depleted donors are ionised, so the full $N$ remains in (6).

The other estimated effects are small for this layer:

- A p-type body doped at $10^{18}$ cm$^{-3}$ takes 1.4 % of the voltage.
- Adding a 3 V built-in voltage to 1200 V raises $R_{\min}$ by 0.5 %.
- At 200 A/cm² the on-state field is 99 V/cm and the layer drops 95 mV. The drift velocity is 0.45 % of a saturation velocity of $2\times10^7$ cm/s, so the low-field mobility applies.
- For interband tunnelling through a triangular barrier of 3.3 eV with mass $0.4\,m_e$, the exponent at $E_c$ is about 104. The value depends on the barrier model: a two-band barrier gives about 61 at this mass and 43 at half the mass. In each case the path is negligible beside avalanche.

Equation (1) does not cover layers with graded doping, layers with alternating p and n columns, or devices in which injected minority carriers add to the conductivity. Graded doping drops the assumption of a uniform density. The other two break the link between blocking charge and conducting charge on which the derivation rests.

## Order of calculation

Set $V$ to the required breakdown voltage, margin included. Choose $E_c$ for that voltage and for the edge termination available. Compute $N_{\max}$ from (6) and $W$ from (9), then take $\mu$ at that doping, direction and operating temperature and evaluate (1). Lower the nominal doping by its process tolerance, and choose the nominal thickness so that the thinnest layer expected still has thickness $W$. If punch-through must be avoided, the thinnest layer must instead reach $w$ from (5) at the lowest doping expected. Then recompute $R$ from (7), and divide it by the ionised fraction $f$ at the operating temperature if $f$ is noticeably below 1. If a heavily doped region terminates the field, compare the result with a punch-through design, using the ionisation integral when a difference of a few per cent matters. The numerical output that follows lists the values for the 1200 V example.

## Computed values

```
EXAMPLE INPUTS (rough, 4H-SiC)
blocking voltage V = 1200 V
relative permittivity = 9.7
permittivity = 8.5886e-13 F/cm
mobility = 900 cm2/Vs
critical field = 2.50 MV/cm
NON-PUNCH-THROUGH OPTIMUM
doping = 1.396e+16 cm^-3
thickness = 9.60 um
eps mu Ec^3 = 1.208e+10 W/cm2
R formula = 0.4769 mOhm cm2
R by search = 0.4782 mOhm cm2
search doping = 1.395e+16 cm^-3, t = 9.62 um
second set: R formula = 1.0215 mOhm cm2
second set: R search = 1.0269 mOhm cm2
at N = 7.0e+15 cm^-3: t = 13.56 um
at that N: R = 1.343 mOhm cm2
PUNCH-THROUGH OPTIMUM, CONSTANT Ec
doping = 1.241e+16 cm^-3, t = 7.20 um
far-side field = 0.833 MV/cm
R formula = 0.4024 mOhm cm2
R by search = 0.4026 mOhm cm2
ratio to non-punch-through = 0.84375
DEPLETION EDGE WITH MOBILE ELECTRONS, 300 K
Debye length = 31.5 nm
peak field / Ec - 1 = -1.08e-05
width to half density = 9.595 um
IONISATION INTEGRAL, alpha = a exp(-b/E)
b = 15 MV/cm (rough), a = 3.27e+06 /cm (fitted)
Ec at 600 V = 2.842 MV/cm
Ec at 2400 V = 2.233 MV/cm
mean power of V in R, 600-2400 V = 2.521
best punch-through t = 7.77 um
its peak field = 2.473 MV/cm
its R / non-punch-through R = 0.882
OTHER NEGLECTED EFFECTS (rough inputs)
mobility ~ T^-2.4: R(450 K)/R(300 K) = 2.65
R at 450 K = 1.262 mOhm cm2
donors 0.10 eV deep, Nc = 1.7e+19 cm^-3
ionised fraction at 300 K = 0.932
substrate 100 um, 0.02 Ohm cm
substrate R = 0.200 mOhm cm2
mobility ratio along/across c = 1.2
R if across-c value were 750: x 1.20
body doping 1e+18 cm^-3 takes 1.38 % of V
built-in 3 V added to V: R + 0.50 %
on-state field at 200 A/cm2 = 99.4 V/cm
on-state layer drop = 95.4 mV
drift / saturation velocity = 0.0045
tunnelling: gap 3.3 eV, mass 0.4 m_e
interband tunnelling exponent = 104
Ec lower by 10 %: R x 1.372
```
